# A Hermitian finite-volume scheme for position-dependent mass on nonuniform meshes

Before computing the subbands of a quantum-well channel under a high-k gate, one must decide where the mass enters the difference formula and where the mesh nodes lie. For the well treated below, a plausible but wrong placement of the mass raises the lowest level from 49.2 to 62.6 meV. The difference, 13.4 meV, is about half the thermal energy at 300 K. Refining the mesh does not remove it.

## What the naive formula solves

Consider a one-dimensional envelope function $\psi(x)$ with real potential $V(x)$ and positive mass $m(x)$. A tempting discretisation divides the usual second difference by the mass at each node. Its continuum form is

$$-\frac{\hbar^2}{2m(x)}\psi''+V\psi=E\psi .$$

Multiply by $m$ and integrate across a material interface. Since $m(V-E)\psi$ is finite, its integral over a vanishing interval is zero, so $\psi'$ must be continuous. But the probability current is $j=\hbar\,\mathrm{Im}(\psi^*\psi')/m$. With $\psi$ and $\psi'$ continuous, a nonzero current jumps by the mass ratio, and probability is created or lost at the interface.

Real eigenvalues do not reveal the fault. The multiplied equation,

$$-\frac{\hbar^2}{2}\psi''+mV\psi=E\,m\psi ,$$

is a symmetric problem with weight $m$. The naive operator is therefore self-adjoint, with a real spectrum, but in $\int m\,\phi^*\psi\,dx$ instead of $\int\phi^*\psi\,dx$. It conserves the wrong norm.

The model adopted here is the BenDaniel-Duke Hamiltonian,

$$H=-\frac{\hbar^2}{2}\frac{d}{dx}\frac1{m(x)}\frac{d}{dx}+V(x).$$

Integrating its eigenvalue equation across an interface makes $\psi'/m$ continuous, and hence also the current. Two integrations by parts on an interval free of interfaces give

$$\int(\phi^*H\psi-(H\phi)^*\psi)\,dx=-\frac{\hbar^2}{2}\left[\phi^*\frac{\psi'}m-\frac{\phi'^*}m\psi\right]_{\rm ends}.$$

Add the intervals. The interface terms cancel because each function and its derivative divided by mass are continuous. The terms at the outer ends vanish if $\phi=\psi=0$ there. This is the Hermiticity to be kept on the mesh. The operator ordering is an assumption of the model, which the discretisation does not justify.

## Balance the flux, not the second derivative

Let the nodes be $x_i$, the link lengths $h_i=x_{i+1}-x_i$, and the cell around an interior node extend between the midpoints of its two links. Its width is $w_i=(h_{i-1}+h_i)/2$. Integrating the eigenvalue equation over this cell gives

$$-\frac{\hbar^2}{2}(J_i-J_{i-1})+\int_{\rm cell}V\psi\,dx
=E\int_{\rm cell}\psi\,dx,\qquad J=\frac{\psi'}m,$$

where $J_i$ belongs to the midpoint of link $i$. Since $\psi'=mJ$, treating $J$ as constant along one link gives

$$\psi_{i+1}-\psi_i=J_i\int_{x_i}^{x_{i+1}}m\,dx .$$

Thus the mass adds along a link as resistances add in series. Define

$$c_i=\frac{\hbar^2}{2\int_{x_i}^{x_{i+1}}m\,dx},\qquad
V_i=\frac1{w_i}\int_{\rm cell}V\,dx ,$$

and replace $\psi$ by $\psi_i$ in the cell integrals:

$$-c_i(\psi_{i+1}-\psi_i)+c_{i-1}(\psi_i-\psi_{i-1})
+w_iV_i\psi_i=Ew_i\psi_i .$$

This is $K\psi=EW\psi$, with $W={\rm diag}(w_i)$ and

$$K_{ii}=c_{i-1}+c_i+w_iV_i,\qquad K_{i,i+1}=K_{i+1,i}=-c_i .$$

Symmetry follows because the flux leaving one cell enters its neighbour with the same coefficient. No smoothness of the mesh was used.

Dividing by $w_i$ hides the symmetry: the two off-diagonal elements become $-c_i/w_i$ and $-c_i/w_{i+1}$. Set $\varphi=W^{1/2}\psi$ instead. Multiplying $K\psi=EW\psi$ from the left by $W^{-1/2}$ gives

$$\widetilde H\varphi=E\varphi,\qquad \widetilde H=W^{-1/2}KW^{-1/2},$$

$$\widetilde H_{ii}=\frac{c_{i-1}+c_i}{w_i}+V_i,\qquad
\widetilde H_{i,i+1}=-\frac{c_i}{\sqrt{w_iw_{i+1}}}.$$

This real symmetric tridiagonal matrix goes to the eigenvalue solver, and $\psi_i=\varphi_i/\sqrt{w_i}$. Normalising $\varphi$ to unity gives $\sum_iw_i\psi_i^2=1$, so a sheet density $n_s$ in this state has volume density $n_s\psi_i^2$ at the node. A Poisson solver using the same cells then receives the correct total charge.

On the 120-link mesh used below, the first and third eigenvectors of $W^{-1}K$ have a normalised plain overlap of 0.33. With weights $w_i$ the overlap is $3\times10^{-14}$. The states are orthogonal; the plain dot product is the wrong measure.

## A two-material well with known levels

Let $m=m_w$ and $V=0$ for $|x|<a$, and let $m=m_b$ and $V=V_0$ in a barrier of width $B$ on each side. Hard walls stand at $|x|=a+B$. For $0<E<V_0$ define

$$k^2=\frac{2m_wE}{\hbar^2},\qquad
\kappa^2=\frac{2m_b(V_0-E)}{\hbar^2}.$$

In the right barrier the solution vanishing at the wall is proportional to $\sinh[\kappa(a+B-x)]$. Its logarithmic derivative at $x=a$ is $-C$, where $C=\kappa\coth(\kappa B)$. The even state inside is $\cos kx$, with logarithmic derivative $-k\tan ka$; the odd state is $\sin kx$, with $k\cot ka$. Continuity of $\psi$ and $\psi'/m$ gives

$$\frac{k}{m_w}\tan ka=\frac C{m_b}\ \text{(even)},\qquad
-\frac{k}{m_w}\cot ka=\frac C{m_b}\ \text{(odd)}.$$

Including the walls here separates mesh error from the error of cutting off the barriers. For endless barriers $C\to\kappa$.

The naive formula removes both masses from the matching, though not from $k$ and $\kappa$. The two schemes agree if $m_w=m_b$. They also share the limit $V_0\to\infty$, where $\psi$ vanishes at the interface and even levels have $ka\to\pi/2,3\pi/2,\ldots$ in both cases. An infinite well therefore cannot test mass placement. The approach is slow, however: the gap between the two lowest levels falls only as $V_0^{-1/2}$, and for the masses and width below it is still about 9 meV at $V_0=3$ eV and 6 meV at 10 eV.

Take a 10 nm well, 10 nm barriers, $m_w=0.041m_e$, $m_b=0.075m_e$ and $V_0=0.5$ eV, where $m_e$ is the electron mass. With $\hbar^2/m_e=0.0762$ eV nm², the matching equations have three roots:

$$E_1=0.049206,\quad E_2=0.198358,\quad E_3=0.434913\ {\rm eV}.$$

In Hartree units they are 0.001808, 0.007290 and 0.015983. The first can be checked by hand:

$$k=\sqrt{\frac{2(0.041)(0.049206)}{0.0762}}=0.2301\ {\rm nm^{-1}},$$

$$\kappa=\sqrt{\frac{2(0.075)(0.450794)}{0.0762}}=0.9420\ {\rm nm^{-1}}.$$

Here $ka=1.1506$ and $\tan ka=2.238$. With masses in units of $m_e$, both sides of the even condition equal 12.56 nm⁻¹.

On 960 links the naive scheme gives 0.06258 eV, close to its own analytic limit of 0.06262 eV. It converges, but to the wrong problem. The flux scheme on that mesh gives 0.049208 eV. Its slopes on the barrier and well sides of the interface have the ratio 1.816, against $m_b/m_w=1.829$; one-sided slopes carry an error of first order in the link length.

## Why an irregular mesh keeps second order

Place every interface on a node. Within one material, let $g=\hbar^2/(2m)$ and $q=2m(V-E)/\hbar^2$, so that $\psi''=q\psi$ and $V-E=gq$. Insert the exact nodal values into the discrete equation. About a link midpoint,

$$\frac{\psi_{i+1}-\psi_i}{h_i}=\psi'+\frac{h_i^2}{24}\psi'''+O(h^4),$$

while expansion about the node gives

$$\int_{\rm cell}\psi\,dx=w_i\psi_i+\frac{h_i^2-h_{i-1}^2}{8}\psi_i'+O(h^3).$$

Subtract the exact cell balance. The flux contributes $-g(h_i^2-h_{i-1}^2)\psi'''/24$, and the cell integral contributes $-gq(h_i^2-h_{i-1}^2)\psi'/8$. Since $q\psi'=\psi'''$, the residual $r=(K-EW)\psi$ is

$$r_i=-\frac g6(h_i^2-h_{i-1}^2)\psi_i'''+O(h^3).$$

Dividing by $w_i=(h_i+h_{i-1})/2$ gives the local error

$$\frac{r_i}{w_i}\simeq-\frac{\hbar^2}{2m}\frac{h_i-h_{i-1}}3\psi_i''' .$$

It is of first order wherever neighbouring links differ by a fixed fraction of their length; on a smoothly graded mesh the difference is itself $O(h^2)$. The eigenvalue does better because $r_i=-(\tau_i-\tau_{i-1})+O(h^3)$, with $\tau_i=gh_i^2\psi'''/6$ on each link. At an interface node the same form holds, each side using its own material.

Let $v$ be the discrete eigenvector and choose its length so that $\delta=\psi-v$ is $W$-orthogonal to it. Then

$$(K-E_hW)\delta=r+(E-E_h)W\psi .$$

For the lowest level, multiply by $\delta^T$. Summation by parts turns the main residual term into $\sum_i\tau_i(\delta_{i+1}-\delta_i)$. By the Cauchy-Schwarz inequality this is at most a constant times $h^2$ times $[\sum_i(\delta_{i+1}-\delta_i)^2/h_i]^{1/2}$, where $h$ now denotes the longest link. The last term gives $(E-E_h)\delta^TW\delta$, which is negligible beside the gap to the next level once $E_h$ is near $E$. That gap makes the left side bound the squared gradient norm from below, so the norm of $\delta$ is $O(h^2)$. For an excited level, split $\delta$ into parts above and below the level, $\delta_+$ and $\delta_-$, and multiply by $(\delta_+-\delta_-)^T$. Both parts then contribute positively, and the same bound follows for an isolated level.

Because $(K-E_hW)v=0$,

$$\psi^T(K-E_hW)\psi=\delta^T(K-E_hW)\delta=O(h^4).$$

The leading level error thus follows from the exact nodal values alone:

$$E_h-E=\frac{\psi^T(K-EW)\psi}{\psi^TW\psi}+O(h^4).$$

To evaluate the numerator, regroup it by links and subtract the exact identity $\int[g\psi'^2+(V-E)\psi^2]dx=0$. On one link, with functions evaluated at its midpoint,

$$\frac{(\Delta\psi)^2}{h}-\int\psi'^2dx=-\frac{h^3}{12}\psi''^2+O(h^5),$$

$$\frac h2(\psi_i^2+\psi_{i+1}^2)-\int\psi^2dx
=\frac{h^3}{12}(\psi^2)''+O(h^5).$$

Multiply the first line by $g$ and the second by $gq$, and use $(\psi^2)''=2\psi'^2+2q\psi^2$. The terms in $q^2\psi^2$ combine as $-1+2=1$. For normalised $\psi$,

$$E_h-E\simeq\sum_{\rm links}\int_{\rm link}
\frac{\hbar^2h^2}{24m}\left[q^2\psi^2+2q\psi'^2\right]dx .$$

As a check, take an infinite well with uniform mass and mesh. There $q=-k^2$, $\int\psi^2dx=1$ and $\int\psi'^2dx=k^2$, so the error is $-\hbar^2h^2k^4/(24m)$. Expanding the discrete energy $\hbar^2(1-\cos kh)/(mh^2)$ gives the same term.

A severe case is a mesh of 600 links, 200 in each region, whose lengths before scaling to fit the region were drawn at random between 0.5 and 1.5. The computed errors are 7.94, 10.96 and −19.82 µeV; the law gives 7.94, 10.96 and −19.82 µeV. For the lowest state scaled to unit peak, the largest local residual inside the well is 136 µeV. A large local residual is thus compatible with a much smaller level error.

## Choosing and refining the mesh

A graded mesh of 120 links, from 0.138 nm at the interfaces to 0.506 nm far from them, gives errors of 70, −355 and −719 µeV. A uniform mesh with the same number of links gives 161, 233 and −469 µeV. Grading helps the first level and harms the other two.

The error law explains the signs. In the barriers $q>0$ and every contribution is positive. In the well the integrand is proportional to $k^4\psi^2-2k^2\psi'^2$, which is negative where the slope dominates. Inside the well the second state has its steepest slope at the centre, where this graded mesh is coarse, while the positive contributions near the interfaces are reduced by the short links there. Its total changes from positive to negative. Shortening links at interfaces is therefore no general rule; the useful grading depends on the level sought.

Halving every link divides the leading error by four. If $E_h=E+\epsilon+O(h^4)$, then $E_{h/2}=E+\epsilon/4+O(h^4)$, and

$$\frac{4E_{h/2}-E_h}{3}=E+O(h^4).$$

For the lowest level on 120 and 240 links,

$$\frac{4(0.04922399)-0.04927659}{3}=0.04920646\ {\rm eV}.$$

The error falls from 17.5 µeV on the finer mesh to 0.016 µeV. The largest extrapolated error among the three levels falls by a factor of 16.7 at the next refinement, close to the 16 expected of fourth order.

If an interface must lie inside a link, keep the integrals in $c_i$ and $V_i$. The flux varies by $O(h)$ along that link, so its kinetic-energy error, the mass-weighted variance of $J$, is $O(h^3)$. Replacing $\psi^2$ by its nodal value in the cut cells costs $O(h^2)$. The flux mismatch on this single link is $O(h)$, which adds $O(h^3)$ to the level error. Second order survives, but the coefficient depends on where the interface cuts the link, so the extrapolation above needs interfaces on nodes.

Point sampling is worse. On a uniform mesh with $h=0.025$ nm, move each interface node outward by $0.3h$. Sampling $m$ at link midpoints shifts the mass interface outward by $0.3h$, replacing heavy material by light. Sampling $V$ at nodes shifts the potential step inward by $0.35h$. Both changes raise the energy, at first order in $h$. The lowest-level error is 286 µeV, and 144 µeV after halving $h$ with the nodes again displaced by $0.3h$, so that the interface cuts its link at the same fraction. With integrated coefficients it is 0.47 and then 0.12 µeV. The ratio of the latter pair, 3.83, is compatible with second order plus the cubic remainder.

## What the levels mean for a real channel

The parameters are rough typical values for an InGaAs channel between InAlAs barriers. A 10 nm barrier on the gate side is thick for a strongly scaled transistor, and the hard wall only stands in for the finite band offset of the oxide. Here replacing endless barriers by walls shifts the first two levels by less than 0.0001 meV and the third by 0.07 meV. With 2 nm barriers, $\coth(\kappa B)$ at the first level would be about 1.05, and the walls would begin to matter.

Of the effects sized here, the energy dependence of the mass changes the subband spacing most. A two-band estimate uses $m_w(1+E/E_{g,w})$ and $m_b[1-(V_0-E)/E_{g,b}]$, with rough gaps of 0.75 and 1.5 eV. The levels shift by +2.2, −17 and −87 meV. A heavier well lowers the kinetic energy and a lighter barrier raises it; for the first level the barrier effect wins. The spacing $E_2-E_1$ falls from 149 to 130 meV. These shifts depend on the band model: a three-band Kane mass with the same edge masses and gaps and Kane energies between 19 and 25 eV puts the spacing between about 126 and 132 meV. The third level, close to the barrier top, is a numerical test and not a device prediction. With an energy-dependent mass the matrix is symmetric at each fixed trial energy, but states belonging to different energies need not be orthogonal.

Charge also bends the bands. For $n_s=10^{12}$ cm⁻², relative permittivity 14 and no field on the substrate side, the gate-side field is $en_s/\varepsilon=0.129$ MV/cm. A self-consistent calculation, with all charge in the first subband, gives a drop of 58 meV across the well but reduces $E_2-E_1$ by only 4 meV.

Motion in the plane adds $\hbar^2k_\parallel^2/[2m(x)]$ to the potential. For one spin-degenerate valley $k_F^2=2\pi n_s$, and the Fermi energy with the well mass is 58.4 meV. The barriers hold 2.6% of the first state, so the first-order correction at $k_F$ is

$$\frac{\hbar^2k_F^2}{2}(0.026)\left(\frac1{m_b}-\frac1{m_w}\right)=-0.69\ {\rm meV},$$

against −0.71 meV from the mesh calculation. This holds for constant masses; with the energy-dependent masses above, the first subband rises by only about 49 meV from $k_\parallel=0$ to $k_F$, a much larger change. At 300 K the flat-band parabolic levels put 1.1% of the electrons in the second subband. The smaller nonparabolic spacing would roughly double this, by the Boltzmann factor $\exp(19.4/25.9)\approx2.1$ at fixed Fermi level relative to $E_1$ and fixed density of states.

These effects were sized separately, not solved together. Strain, satellite valleys, alloy disorder and exchange-correlation are left out. For the first two levels, the 120-link mesh error is already below 0.4 meV, while nonparabolicity shifts them by 2 and 17 meV. At this mesh size, with the mass inside the flux and the interfaces on nodes, further effort on these two levels is better spent on the band model than on more links. The numerical output lists the levels and errors for each mesh.

## Numbers as computed

```
hbar^2/electron mass: 0.076200 eV nm^2
well width, each barrier width: 10.0 10.0 nm
masses well, barrier: 0.041 0.075 m_e
barrier height: 0.50 eV
links in graded meshes: 120 240 480 960
shortest, longest link, first mesh: 0.1379 0.5064 nm
exact levels: 0.04920645 0.19835827 0.43491270 eV
exact levels: 0.00180830 0.00728953 0.01598275 hartree
levels, 120 links: 0.04927659 0.19800318 0.43419401 eV
levels, 240 links: 0.04922399 0.19826972 0.43473250 eV
levels, 480 links: 0.04921083 0.19833614 0.43486762 eV
levels, 960 links: 0.04920754 0.19835274 0.43490143 eV
errors, 120 links: 70.148 -355.085 -718.695 micro-eV
errors, 240 links: 17.549 -88.542 -180.196 micro-eV
errors, 480 links: 4.388 -22.121 -45.080 micro-eV
errors, 960 links: 1.097 -5.529 -11.272 micro-eV
error law, 120 links: 70.077 -356.767 -708.749 micro-eV
error law, 480 links: 4.388 -22.128 -45.042 micro-eV
error ratio 480 to 960 links: 3.9998 4.0006 3.9993 
extrapolated errors 120+240: 0.0155 0.3063 -0.6962 micro-eV
extrapolated errors 240+480: 0.0010 0.0191 -0.0418 micro-eV
ratio of largest extrapolated errors: 16.66 
errors, uniform 120 links: 160.963 233.151 -469.257 micro-eV
relative asymmetry of W^-1 K: 0.0194 
overlap states 1,3 weighted: 3.3e-14 
overlap states 1,3 plain: 0.3313 
interface slope ratio, mass ratio: 1.8160 1.8293 
errors, random 600 links: 7.941 10.959 -19.822 micro-eV
error law, random mesh: 7.941 10.960 -19.818 micro-eV
largest local residual in well: 135.85 micro-eV x (state with peak 1)
mass outside derivative, level 1: 0.062584 eV
its analytic wrong limit: 0.062625 eV
off-node integrated errors: 0.474 0.124 micro-eV
off-node sampled errors: 286.465 143.969 micro-eV
halving ratios integrated, sampled: 3.826 1.990 
hard wall minus endless barrier: 0.000000 0.000026 0.065677 meV
rough gaps well, barrier: 0.75 1.50 eV
nonparabolic levels: 0.0514 0.1811 0.3477 eV
nonparabolic shifts: 2.20 -17.22 -87.24 meV
sheet density: 1.0e+12 cm^-2
relative permittivity: 14.0 
gate-side field: 0.1293 MV/cm
self-consistent drop across well: 58.45 meV
spacing 2-1 flat, bent: 149.15 145.24 meV
barrier probability, level 1: 0.0260 
in-plane Fermi energy, well mass: 58.39 meV
in-plane shift, first-order estimate: -0.709 -0.688 meV
temperature: 300 K
thermal energy: 25.85 meV
share in second subband: 1.136 percent
```
